# Radius Ratios for Greatest Energy and Voltage in a Coaxial Capacitor

## Problem

A long coaxial capacitor has an inner electrode of radius $a$ and an outer electrode of fixed inner radius $b$. A uniform, linear dielectric of relative permittivity $\kappa$ fills the space between them. The field at the inner electrode may not exceed $E_m$, a value taken to be the same for every $a$. The electrodes are ideal conductors and end effects are neglected.

1. With the inner field at its limit, find the voltage $V$ and the stored energy per length $W$ as functions of $a$.
2. Find the ratio $b/a$ that gives the greatest $W$ and the ratio that gives the greatest $V$. Show that each maximum is unique.
3. Explain why the ratios differ, and find what each choice costs in the other quantity.
4. Suppose instead that the voltage is prescribed. Which of the permitted radii stores the most energy?
5. Evaluate both designs for a memory-cell pillar with $b=15$ nm, $\kappa=40$, $E_m=1$ MV/cm and height 1000 nm, and estimate the main effects left out.

The algebra uses atomic units, in which $4\pi\varepsilon_0=1$. Fields, charges and voltages denote magnitudes.

## Solution

### 1. Voltage and energy at the field limit

Let $\lambda$ be the charge per length on the inner electrode. In these units Gauss's law says that the flux of $\kappa E$ through a closed surface is $4\pi$ times the enclosed free charge. For a cylinder of radius $r$ and unit length,

$$
2\pi r\,\kappa E(r)=4\pi\lambda,\qquad E(r)=\frac{2\lambda}{\kappa r}.
$$

The field falls with $r$, so it is largest at $r=a$. Setting $E(a)=E_m$ gives

$$
\lambda=\frac{\kappa E_m a}{2},\qquad E(r)=E_m\frac{a}{r}.
$$

With $L=\ln(b/a)$, the voltage is

$$
V=\int_a^b E_m\frac{a}{r}\,dr=E_m a L .
$$

The energy density of a linear dielectric is $\kappa E^2/(8\pi)$. Integrating over the cross-section,

$$
W=\int_a^b\frac{\kappa}{8\pi}E_m^2\frac{a^2}{r^2}\,2\pi r\,dr
=\frac{\kappa E_m^2a^2}{4}\int_a^b\frac{dr}{r}
=\frac{\kappa E_m^2a^2L}{4}.
$$

The same result follows from $W=\lambda V/2=\tfrac12(\kappa E_ma/2)(E_maL)$.

Two limits show why an intermediate radius must be best. For a thin film, $d=b-a\ll b$ and $L\approx d/b$. Then $V\approx E_md$ and $W\approx\kappa E_m^2bd/4$, which is the uniform energy density $\kappa E_m^2/(8\pi)$ times the film volume per length $2\pi bd$. Both vanish with $d$. For a thin wire, $a\to0$, both vanish again, because $a$ goes to zero faster than $L$ grows: the strong field is confined to the neighbourhood of the wire.

### 2. The two maxima

Since $b$ is fixed, write $a=be^{-L}$, where $L$ runs from $0$ to infinity. Then

$$
V=E_mb\,Le^{-L},\qquad \frac{dV}{dL}=E_mb\,e^{-L}(1-L).
$$

The exponential is positive, so the derivative is positive for $L<1$ and negative for $L>1$. The voltage therefore has a single maximum, at $L=1$:

$$
\boxed{\frac ba=e},\qquad V_{\max}=\frac{E_mb}{e}.
$$

For the energy, $a^2=b^2e^{-2L}$ gives

$$
W=\frac{\kappa E_m^2b^2}{4}Le^{-2L},\qquad
\frac{dW}{dL}=\frac{\kappa E_m^2b^2}{4}e^{-2L}(1-2L).
$$

The sign changes once, from plus to minus, at $L=1/2$:

$$
\boxed{\frac ba=\sqrt e},\qquad
W_{\max}=\frac{\kappa E_m^2b^2}{4}\cdot\frac12e^{-1}=\frac{\kappa E_m^2b^2}{8e}.
$$

Neither ratio contains $\kappa$, $E_m$ or $b$.

The maxima can also be found without the logarithmic formulas. The radial Laplace equation was solved by finite differences on 400 intervals for $b=15$ nm, each solution was scaled to the field limit, and its energy density was summed. A search over $a$ then gave $b/a=1.6487$ for the energy and $2.7184$ for the voltage, against $\sqrt e=1.6487$ and $e=2.7183$.

### 3. Why the ratios differ, and the price of each

The energy is half the product of charge and voltage, so

$$
\frac1W\frac{dW}{da}=\frac1\lambda\frac{d\lambda}{da}+\frac1V\frac{dV}{da}
=\frac1a+\frac1V\frac{dV}{da}.
$$

At the voltage maximum the last term is zero, but $1/a$ is positive. A slightly thicker inner electrode then costs no voltage to first order and holds more charge at the same surface field. The energy maximum therefore lies at a larger $a$.

Inserting $L=1/2$ into $V$ and $L=1$ into $W$ gives

$$
\frac{V(\sqrt e)}{V_{\max}}=\frac{\tfrac12e^{-1/2}}{e^{-1}}=\frac{\sqrt e}{2}\approx0.824,
\qquad
\frac{W(e)}{W_{\max}}=\frac{e^{-2}}{\tfrac12e^{-1}}=\frac2e\approx0.736 .
$$

The energy design gives up 18 percent of the greatest voltage. The voltage design gives up 26 percent of the greatest energy.

### 4. A prescribed voltage

For a given $V$, the inner field is $V/(aL)$ and need not reach its limit. The capacitance per length is $\lambda/V=\kappa/(2L)$, so

$$
W=\frac{\kappa V^2}{4L}.
$$

This rises steadily as $a$ approaches $b$. The field limit requires $aL\ge V/E_m$. Because $aL$ has a single maximum, at $L=1$, any voltage below $V_{\max}$ leaves an interval of permitted radii around $a=b/e$. The most energy is stored at the upper end of that interval, where the inner field again equals $E_m$.

The ratios 2 and 4 form such a pair of end points, since

$$
\frac{\ln4}{4}=\frac{2\ln2}{4}=\frac{\ln2}{2}.
$$

In the example below both withstand 0.520 V. The ratio 2 stores 2.71 eV/nm and the ratio 4 stores 1.35 eV/nm. The factor of two is the ratio of the inner radii, and hence of the charges. Thus $\sqrt e$ is the answer when the voltage may be chosen freely. When a circuit prescribes the voltage, the best ratio depends on it and equals $\sqrt e$ only for $V=E_mb/(2\sqrt e)$.

### 5. A memory-cell pillar

In practical units $E_m=1$ MV/cm $=0.1$ V/nm. The electric displacement at the inner electrode, equal to its surface charge density, is $D=\varepsilon_0\kappa E_m=3.542$ µC/cm². One elementary charge per nm² is 16.02 µC/cm², so $D=0.2211\,e_0/\mathrm{nm}^2$, where $e_0$ is the elementary charge.

**Energy design.** The inner radius is $a=15/\sqrt e=9.098$ nm and the film is 5.902 nm thick. Then

$$
V=0.1\times9.098\times0.5=0.455\ \text{V},
$$

$$
W=\tfrac12(2\pi\times9.098\times0.2211)\times0.455\approx2.87\ \text{eV/nm}.
$$

This is 0.287 eV/Å, with an inner radius of 91.0 Å. The capacitance of the whole pillar is 4.45 fF.

**Voltage design.** Here $a=15/e=5.518$ nm, the film is 9.482 nm thick, and $V=0.1\times5.518\times1=0.552$ V. The energy is 2.11 eV/nm and the capacitance is 2.23 fF. The inner radius is 55.2 Å.

**Field penetration into the electrodes.** A real metal screens the field over a short length $\ell$. If its background permittivity is $\kappa_e$, continuity of the displacement makes the field just inside the metal $\kappa E_m/\kappa_e$. For exponential decay, and $\ell\ll a$, the voltage lost in the inner electrode is

$$
\frac{\kappa E_m}{\kappa_e}\,\ell=E_mt,\qquad t=\frac{\kappa\ell}{\kappa_e}.
$$

The field at the outer electrode is smaller by $a/b$, so the total voltage becomes

$$
V_t=E_m\left[aL+t\left(1+\frac ab\right)\right].
$$

Rough values $\ell=0.05$ nm and $\kappa_e=2.5$ give $t=0.80$ nm. In the energy design the extra voltage is $0.1\times0.80\times(1+0.6065)=0.129$ V, or 28 percent of the ideal 0.455 V.

Since $d(aL)/da=L-1$, the voltage optimum now satisfies $L-1+t/b=0$, so

$$
L=1-\frac tb=0.947,\qquad \frac ba=2.58 .
$$

The total work of charging includes the energy in the electrodes; for exponential screening half of that part is field energy and half, in the Thomas–Fermi picture, is kinetic energy of the redistributed electrons. The total is $\lambda V_t/2$, which is proportional to $a^2L+t(a+a^2/b)$. Setting its derivative to zero,

$$
2aL-a+t\left(1+\frac{2a}{b}\right)=0,\qquad
L=\frac12-t\left(\frac1{2a}+\frac1b\right).
$$

The solution is $b/a=1.50$. If only the energy in the film is counted, the optimum stays at $\sqrt e$, because the film field is unchanged.

**Field-dependent permittivity.** Let $E$ be proportional to $u+su^3$, where $u=a/r$ is the displacement relative to its value at the inner electrode. An assumed $s=0.1$ lowers the ratio $D/E$ at the limiting field by 9.1 percent. Because $\int_a^b(a/r)^3dr=\tfrac a2(1-a^2/b^2)$,

$$
V=\frac{E_m}{1+s}\left[aL+\frac{sa}{2}\left(1-\frac{a^2}{b^2}\right)\right].
$$

Setting $dV/da=0$ gives $L=1-\tfrac s2(1-3a^2/b^2)$, hence $b/a=2.64$. The energy optimum, found numerically, moves to 1.64. Both shifts are smaller than those from field penetration. The sign of $s$ is an assumption: zirconia capacitors often show a capacitance that rises with bias, and $s=-0.1$ moves the optima the other way, to 1.66 for the energy and 2.80 for the voltage.

**Leakage.** When the inner electrode is negative, electrons can leave it through or over the barrier. The estimate takes a barrier of 1.2 eV, a tunnelling mass of 0.3 electron masses, image-force lowering with optical permittivity 4.8, and 358 K. It uses the ideal voltages and omits traps. The current density is $5.3\times10^{-6}$ A/cm² in the energy design and $1.0\times10^{-7}$ A/cm² in the voltage design. If the initial current persisted for a 64 ms refresh interval, the fraction of charge lost in the energy design would be

$$
\frac{5.3\times10^{-6}\times0.064}{3.54\times10^{-6}}\approx0.10,
$$

against about 0.002 in the voltage design. These figures assume ideal electrodes. The drop $E_mt=0.08$ V inside the inner electrode lowers the barrier relative to its Fermi level by the same amount. Including it raises the currents to about $2.5\times10^{-5}$ and $1.3\times10^{-6}$ A/cm² and the lost fractions, at constant current, to about 0.46 and 0.02. The current falls as the cell discharges; allowing for this, the energy design loses about 0.2 of its charge, or about 0.08 with ideal electrodes.

The inner fields are equal and the barrier tops nearly so, at 1.016 and 1.025 eV. The main difference is the film thickness. The semiclassical transmission is $\exp\!\left[-2\int\sqrt{2m(U-\mathcal E)}\,dr\right]$, with $U$ the barrier energy and $\mathcal E$ the electron energy. Neither voltage pulls a 1.2 eV barrier down to the emitter's Fermi level. An electron at that level must therefore tunnel through nearly the whole film, and the exponent grows with thickness. For electrons at the Fermi level it is roughly 30 in the energy design and 47 in the voltage design. Such tunnelling carries most of the current in the energy design but is negligible in the voltage design. What remains there is carried by thermally excited electrons with energies near the barrier top: 83 percent of the current passes somewhat below the top, where only part of the film has to be tunnelled through, and the rest passes over it.

**Comparison with real cells.** The parameters are rough values for zirconia-based DRAM capacitors with titanium nitride electrodes. Films of roughly 5 nm and cell voltages near half a volt are typical, so the energy design lies in the practical range of thickness and voltage, while the 9.5 nm film of the voltage design is unusually thick. The assumption most in doubt is a common $E_m$ for all thicknesses. Breakdown, at roughly 4 MV/cm, leaves a factor of four in field, but the leakage estimates differ by a factor of about 50 at the same inner field, or about 20 with the barrier lowered by field penetration. If leakage sets the limit, the allowed field falls as the film becomes thinner. Then $dE_m/da<0$, which adds a negative term to $dW/da$ at $b/a=\sqrt e$ and favours a larger ratio. If the current density in the leakage model is held at either value quoted for ideal electrodes, the energy optimum moves to $b/a\approx2$, and $\sqrt e$ stores less than half of the best energy. That loss depends strongly on the inputs. With the current held at the value that $\sqrt e$ gives at 1 MV/cm, the optimum stays near 1.9, but $\sqrt e$ stores about 0.83 of the best energy for a mass of 0.4, 0.94 for a mass of 0.5, and 0.65 for a mass of 0.3 with field penetration included. Field penetration at a common $E_m$ acts the other way and less strongly, moving the ratio from 1.65 to 1.50. The leakage currents depend exponentially on barrier and mass and are estimates of size only; traps can add to them. They also depend on the approximations. The full series of image charges lowers both currents by about a quarter. Solving the wave equation in place of the semiclassical formula, with the electrode band bottom taken 5 eV below the Fermi level, lowers the voltage-design current by a further factor of about three, so that the factors 50 and 20 become roughly 180 and 50. The flat face at the pillar's end, treated as a parallel-plate capacitor with a gap equal to the film thickness, adds about 0.35 percent to the capacitance of the energy design. The field around the rim of that face, left out of this estimate, adds about 0.3 percent more. The end matters more for the field limit than for the capacitance. On the side wall the field is about $1.35E_m$ at 1 nm below a square rim and grows without bound at a perfectly sharp one. A rim rounded to a radius of 2 nm under a film of uniform thickness carries about $1.8E_m$, and a hemispherical end inside a concentric cup carries $1.27E_m$. The end of a real pillar therefore reaches the limit before the side wall does.

The numerical output below also lists voltage and energy for five radius ratios.

## Calculated quantities

```
INPUTS (rough typical values)
outer radius b = 15.0 nm; relative permittivity = 40
allowed inner field = 1.0 MV/cm; cell height = 1000 nm
temperature = 358 K; refresh interval = 64 ms
OPTIMA FROM THE NUMERICAL POTENTIAL
ratio b/a of greatest energy = 1.6487; sqrt(e) = 1.6487
ratio b/a of greatest voltage = 2.7184; e = 2.7183
energy design: share of greatest voltage = 0.8244
voltage design: share of greatest energy = 0.7358
ENERGY DESIGN
inner radius = 9.098 nm; film thickness = 5.902 nm
voltage = 0.4549 V; energy = 2.8741 eV/nm
outer field = 0.6065 MV/cm; cell capacitance = 4.451 fF
VOLTAGE DESIGN
inner radius = 5.518 nm; film thickness = 9.482 nm
voltage = 0.5518 V; energy = 2.1147 eV/nm
outer field = 0.3679 MV/cm; cell capacitance = 2.225 fF
CONVERSIONS OF MAIN RESULTS
inner radii: energy 90.98, voltage 55.18 angstrom
greatest energy = 0.2874 eV/angstrom
TABLE: ratio b/a, voltage (V), energy (eV/nm)
1.2000  0.2279  1.9784
1.6487  0.4549  2.8741
2.0000  0.5199  2.7077
2.7183  0.5518  2.1147
4.0000  0.5199  1.3538
ELECTRODE FIELD PENETRATION
screening length = 0.05 nm; electrode permittivity = 2.5
film-equivalent thickness per electrode = 0.80 nm
extra voltage in energy design = 0.1285 V
shifted ratios: energy 1.5017, voltage 2.5771
FIELD-DEPENDENT PERMITTIVITY
permittivity drop at limiting field = 9.1 percent
shifted ratios: energy 1.6383, voltage 2.6419
LEAKAGE WITHOUT TRAPS
barrier = 1.2 eV; mass = 0.3 electron masses; optical permittivity = 4.8
displacement at inner electrode = 3.542 uC/cm2
energy design: current = 5.3e-06 A/cm2; barrier top = 1.016 eV
  share below barrier top = 1.00; charge lost = 9.6e-02
voltage design: current = 1.0e-07 A/cm2; barrier top = 1.025 eV
  share below barrier top = 0.83; charge lost = 1.8e-03
BREAKDOWN AND END OF PILLAR
rough breakdown field = 4.0 MV/cm; margin factor = 4.0
end capacitance / side capacitance = 0.35 percent
```
